Dear colleague,

The first calculation below is wrong. With the output mirror of your cavity modelled as a thin lossless sheet, it gives the right height and width for the model's resonance, yet it misplaces that line by 100 linewidths. The cavity has length $L$ = 1 cm and an output mirror of intensity transmission $T$ = 100 ppm.

\subsection*{The model}

Take one polarisation in one dimension, with time dependence $e^{-i\omega t}$ and $k=\omega/c$. A perfect mirror at $x=0$ imposes $u(0)=0$ on the mode function. I assume that the thin mirror is a lossless sheet at $x=L$ in vacuum, so that the relative permittivity is $\epsilon(x)=1+\eta\,\delta(x-L)$ with constant $\eta>0$. The equation $u''+k^2\epsilon u=0$ makes $u$ continuous at the sheet and gives its slope the jump
\begin{equation}
u'(L^+)-u'(L^-)=-2k\Lambda\,u(L),\qquad \Lambda=\frac{k\eta}{2}.
\label{jump}
\end{equation}
There is one mode of the universe at each frequency. I write it as $u_\omega=\sqrt{I}\,\sin kx$ inside and $u_\omega=\sin(kx+\psi)$ outside, which defines the inside-to-outside intensity ratio $I(\omega)$.

Let $r$ and $t$ be the amplitude coefficients of the sheet, referred to its plane. By symmetry they are the same from both sides, with $|t|^2=T$ and $|r|^2=1-T$. A wave of unit amplitude arriving from outside sets up a left-moving amplitude $w$ just inside. The trip to the perfect mirror and back multiplies it by $-e^{2ikL}$, so $w=t-re^{2ikL}w$. The standing waves inside and outside have amplitudes $2|w|$ and $2$, whence
\begin{equation}
I=|w|^2=\frac{T}{|1+re^{2ikL}|^2}.
\label{ratio}
\end{equation}

\subsection*{The wrong attempt}

A perfect mirror has $r=-1$. The sheet is nearly perfect, so I keep the sign and reduce the modulus:
\begin{equation}
r=-\sqrt{1-T}\qquad\text{(wrong)}.
\label{bad}
\end{equation}
With the round-trip phase $\phi=2kL$, Eq.~\eqref{ratio} becomes
\begin{equation}
I=\frac{T}{|1-\sqrt{1-T}\,e^{i\phi}|^2}
=\frac{T}{(1-\sqrt{1-T})^2+4\sqrt{1-T}\,\sin^2(\phi/2)}.
\label{airy}
\end{equation}
Take $T\ll1$, constant across the line, and $|\phi-2\pi n|\ll1$ for a positive integer $n$. To leading order the denominator is $T^2/4+(\phi-2\pi n)^2$. Since $d\phi/d\omega=2L/c$,
\begin{equation}
I\simeq\frac{4}{T}\,\frac{\kappa^2/4}{(\omega-\omega_c)^2+\kappa^2/4},
\qquad \kappa=\frac{cT}{2L}.
\label{lorentz}
\end{equation}
This Lorentzian has height $4/T$ and full width at half maximum $\kappa$ in angular frequency. Its centre, where $\phi=2\pi n$, comes out as
\begin{equation}
\omega_c=\omega_n\equiv\frac{n\pi c}{L}\qquad\text{(wrong)}.
\label{badcentre}
\end{equation}
For your mirror, Eq.~\eqref{airy} then predicts $I(\omega_n)$ = 39998.

\subsection*{The symptom}

At $\omega_n$ the function $\sin kx$ has a node on the sheet. The right side of Eq.~\eqref{jump} vanishes, and the wave continues outward without a kink: $\sin kx$ is the mode on the whole half-line. Hence
\begin{equation}
I(\omega_n)=1\qquad\text{for every }\eta.
\label{node}
\end{equation}
The attempt puts its greatest enhancement at a frequency where the field does not polarise the mirror and there is no enhancement at all.

\subsection*{The faulty line}

The fault is Eq.~\eqref{bad}, which drops the reflection phase. Continuity at the sheet requires $t=1+r$, and energy conservation then reads $|r|^2+|1+r|^2=1$. Therefore
\begin{equation}
\operatorname{Re}r=-(1-T),\qquad |\operatorname{Im}r|=\sqrt{T(1-T)}.
\end{equation}
For $0<T<1$ the coefficient cannot be real. At small $T$ its imaginary part is of order $\sqrt T$, while its modulus falls short of unity by about $T/2$. The attempt kept the smaller correction to $r=-1$ and discarded the larger.

\subsection*{The mended derivation}

For the sheet alone, put $u=e^{ik(x-L)}+re^{-ik(x-L)}$ on the left and $u=te^{ik(x-L)}$ on the right. With $t=1+r$, Eq.~\eqref{jump} gives $r=i\Lambda t$, so that
\begin{equation}
t=\frac{1}{1-i\Lambda},\qquad T=\frac{1}{1+\Lambda^2},\qquad
r=-\sqrt{1-T}\,e^{-i\theta},\qquad \theta=\arcsin\sqrt T.
\end{equation}
Equation~\eqref{airy} now holds with
\begin{equation}
\phi=2kL-\theta.
\end{equation}
Over one free spectral range, $\pi c/L$, the parameter $\Lambda$ changes by the fraction $1/n$. I take $n\gg1$ and hold $T$ and $\theta$ at their values at $\omega_n$. The expansion leading to Eq.~\eqref{lorentz} then goes through with the same height and width, but the centre moves up to
\begin{equation}
\omega_c=\frac{n\pi c}{L}+\frac{c\,\theta}{2L}.
\label{centre}
\end{equation}
The symptom is gone: at $\omega_n$ the denominator of Eq.~\eqref{airy} is $|1-\cos\theta\,e^{-i\theta}|^2=\sin^2\theta=T$, in agreement with Eq.~\eqref{node}. As a second check, matching $u_\omega$ directly across the sheet gives
\begin{equation}
\frac1I=\sin^2kL+(\cos kL-2\Lambda\sin kL)^2,
\label{direct}
\end{equation}
which reproduces the mended Eq.~\eqref{airy} because $\Lambda=\cot\theta$.

Now quantise. The unit outside amplitude fixes the normalisation $\int_0^\infty\epsilon\,u_\omega u_{\omega'}\,dx=(\pi c/2)\,\delta(\omega-\omega')$. For a beam of area $S$, in SI units, the Hamiltonian and the positive-frequency field are
\begin{equation}
H=\int d\omega\,\hbar\omega\,A^\dagger(\omega)A(\omega),\qquad
E^+(x)=\int d\omega\,\sqrt{\frac{\hbar\omega}{\pi\epsilon_0cS}}\;u_\omega(x)A(\omega),
\end{equation}
with $[A(\omega),A^\dagger(\omega')]=\delta(\omega-\omega')$. The Lorentzian \eqref{lorentz} has area $\pi c/L$, so near one resonance
\begin{equation}
I\simeq\frac{\pi c}{L}\,\alpha^2(\omega),\qquad
\alpha^2(\omega)=\frac{\kappa/2\pi}{(\omega-\omega_c)^2+\kappa^2/4},
\label{weight}
\end{equation}
where $\alpha>0$ and $\alpha^2$ has unit area. For $\kappa\ll\pi c/L$ the lines are well separated. I keep one, evaluate $\sqrt\omega$ and $\sin kx$ at its centre, and extend the frequency integrals over the whole real axis. Inside the cavity this leaves a single quasi-mode,
\begin{equation}
E^+(x)=\sqrt{\frac{\hbar\omega_c}{\epsilon_0LS}}\,\sin\!\Big(\frac{\omega_cx}{c}\Big)\,a,\qquad
a=\int d\omega\,\alpha(\omega)A(\omega),\qquad [a,a^\dagger]=1.
\label{quasi}
\end{equation}

To identify its dynamics, consider the Gardiner--Collett Hamiltonian, with a constant real coupling $g$ to independent bath operators obeying $[b(\omega),b^\dagger(\omega')]=\delta(\omega-\omega')$:
\begin{equation}
H_{\rm GC}=\hbar\omega_ca^\dagger a+\hbar\int d\omega\,\omega\,b^\dagger(\omega)b(\omega)
+\hbar g\int d\omega\,\big[a^\dagger b(\omega)+b^\dagger(\omega)a\big].
\end{equation}
Following Fano, seek $A(\omega)=f(\omega)a+\int d\omega'\,\beta(\omega,\omega')b(\omega')$ with real $f$ and $[A,H_{\rm GC}]=\hbar\omega A$. This requires
\begin{equation}
(\omega-\omega')\beta=gf,\qquad (\omega-\omega_c)f=g\int d\omega'\,\beta.
\end{equation}
The first equation is solved by $\beta=gf\,[\mathrm P/(\omega-\omega')+z\,\delta(\omega-\omega')]$, where P denotes the principal value. Taken symmetrically over the whole axis, the principal-value integral vanishes, so the second gives $z=(\omega-\omega_c)/g^2$. Fano's normalisation condition, $g^2f^2(\pi^2+z^2)=1$, then yields
\begin{equation}
f^2=\frac{g^2}{(\omega-\omega_c)^2+\pi^2g^4}.
\end{equation}
For $g^2=\kappa/2\pi$ this is the weight \eqref{weight}, and $[a,A^\dagger(\omega)]=f$ returns the operator $a$ of Eq.~\eqref{quasi}. Thus $H_{\rm GC}$ represents $H$ for the lossless sheet when $T\ll1$, $n\gg1$ and the detunings are small compared with $\pi c/L$. The diagonalisation works for any $\omega_c$, so it cannot expose the slip: the centre has to come from Eq.~\eqref{centre}.

\subsection*{The size of the error}

Your free spectral range is $c/2L$ = 15.0 GHz and your linewidth is $\kappa/2\pi$ = 239 kHz. Their ratio is 15.9 ppm, which meets the condition $\kappa\ll\pi c/L$. In the sheet model the reflection phase is $\theta$ = 0.0100 rad, and Eq.~\eqref{badcentre} is too low by $(\omega_c-\omega_n)/2\pi$ = 23.9 MHz. In linewidths the error is
\begin{equation}
\frac{\omega_c-\omega_n}{\kappa}=\frac{\arcsin\sqrt T}{T}\simeq\frac1{\sqrt T},
\end{equation}
here 100.002. It grows as the mirror improves, because the shift falls as $\sqrt T$ while the width falls as $T$.

For an assumed order $n$ = 20000, a wavelength of 1000 nm, I also located the peak and its half-height points numerically from Eq.~\eqref{direct}, keeping $\Lambda\propto k$. The shift is 100.002 and the width 1.00005, both in units of $\kappa$, which confirms Eqs.~\eqref{lorentz} and \eqref{centre}.

In the sheet model, a laser set to $\omega_n$ would therefore give an intracavity intensity smaller than the wrong attempt promised by a factor of 39998. To bring the model cavity into resonance with that laser, you would have to lengthen it by $c\theta/2\omega_n$ = 0.796 nm.

With best wishes